# Thickness and porosity of a porous film from X-ray fringe minima: a numerical check

```python
# Result under test: for a film less electron-dense than its silicon substrate,
# X-ray reflectivity minima well above both critical angles closely obey
#     theta^2 = theta_c^2 + (lambda/(2 d))^2 (m + 1/2)^2,   m = 0, 1, 2, ...
# so the slope s of theta^2 against (m + 1/2)^2 gives d = lambda/(2 sqrt(s)).
# theta: grazing angle (rad); theta_c: film critical angle, theta_c^2 = 2 delta;
# d: film thickness; index n = 1 - delta + i beta; lengths are in cm internally.
import numpy as np
from scipy import constants as const
from scipy.ndimage import gaussian_filter1d
from scipy.optimize import brentq
from scipy.signal import argrelmin

NM = 1e-7
WAVELENGTH = 1.5406e-8
R_E = const.physical_constants["classical electron radius"][0] * 100
THICKNESS = 100 * NM
POROSITY = 0.50
RHO_SKELETON, RHO_SI = 2.2, 2.33          # g/cm^3, rough typical values
MU_SILICA, MU_SI = 35.0, 60.0             # cm^2/g, rough values at this wavelength
M_SILICA, M_SI = 60.08, 28.085            # g/mol
FIRST, LAST = 6, 14                       # range of m used in the fit


def delta_of(density, electrons, molar_mass):
    electron_density = density * const.N_A * electrons / molar_mass
    return WAVELENGTH**2 * R_E * electron_density / (2 * np.pi)


def beta_of(density, mass_attenuation):
    return density * mass_attenuation * WAVELENGTH / (4 * np.pi)


D_SKEL = delta_of(RHO_SKELETON, 30, M_SILICA)
B_SKEL = beta_of(RHO_SKELETON, MU_SILICA)
D_SI = delta_of(RHO_SI, 14, M_SI)
B_SI = beta_of(RHO_SI, MU_SI)
IDEAL_SLOPE = (WAVELENGTH / (2 * THICKNESS))**2


def film(porosity, thickness=THICKNESS):
    return ((1 - porosity) * D_SKEL, (1 - porosity) * B_SKEL, thickness)


def reflectivity(theta, layers, roughness=None, wavelength=WAVELENGTH):
    """Layer recursion; layers are (delta, beta, thickness), top to bottom."""
    scale = (wavelength / WAVELENGTH)**2
    media = [(0.0, 0.0, 0.0)] + list(layers) + [(D_SI, B_SI, 0.0)]
    k = [2 * np.pi / wavelength * np.sqrt(
        np.sin(theta)**2 - 2 * scale * a + 2j * scale * b) for a, b, _ in media]
    sigma = roughness or [0.0] * (len(media) - 1)

    def face(j):
        return ((k[j] - k[j + 1]) / (k[j] + k[j + 1])
                * np.exp(-2 * k[j] * k[j + 1] * sigma[j]**2))
    r = face(len(media) - 2)
    for j in range(len(media) - 2, 0, -1):
        wave = r * np.exp(2j * k[j] * media[j][2])
        r = (face(j - 1) + wave) / (1 + face(j - 1) * wave)
    return np.abs(r)**2


def matched_reflectivity(theta, layer):
    """Direct solution of the four boundary equations for one layer."""
    k0 = 2 * np.pi / WAVELENGTH
    n1, n2 = 1 - layer[0] + 1j * layer[1], 1 - D_SI + 1j * B_SI
    kz = [k0 * np.sqrt(n**2 - np.cos(theta)**2 + 0j) for n in (1.0, n1, n2)]
    e = np.exp(1j * kz[1] * layer[2])
    matrix = np.array([[1, -1, -1, 0],
                       [-kz[0], -kz[1], kz[1], 0],
                       [0, e, 1 / e, -1],
                       [0, kz[1] * e, -kz[1] / e, -kz[2]]])
    return abs(np.linalg.solve(matrix, np.array([-1, -kz[0], 0, 0]))[0])**2


def find_minima(theta, refl):
    """Local minima of log R, refined by a parabola through three points."""
    y = np.log(refl)
    i = argrelmin(y)[0]
    shift = 0.5 * (y[i - 1] - y[i + 1]) / (y[i - 1] - 2 * y[i] + y[i + 1])
    return theta[i] + shift * (theta[1] - theta[0])


def angle_grid(delta, first=FIRST, last=LAST):
    low = np.sqrt(2 * delta + IDEAL_SLOPE * first**2)
    high = np.sqrt(2 * delta + IDEAL_SLOPE * (last + 1)**2)
    return np.linspace(low, high, 30001)


def line_fit(angles, orders):
    slope, intercept = np.polyfit(orders**2, angles**2, 1)
    rms = np.sqrt(np.mean((angles**2 - intercept - slope * orders**2)**2))
    return slope, intercept, rms


def thickness_from(slope):
    return WAVELENGTH / (2 * np.sqrt(slope)) / NM


def analyse(angles, first=FIRST):
    assert len(angles) == LAST - first + 1
    slope, intercept, _ = line_fit(angles, np.arange(first, LAST + 1) + 0.5)
    return thickness_from(slope), 1 - intercept / (2 * D_SKEL)


layer = film(POROSITY)
D_FILM = layer[0]

# Recursion against direct boundary matching, below and above both critical angles.
for angle in (0.002, 0.003, 0.0045, 0.008, 0.011):
    assert np.isclose(reflectivity(angle, [layer]),
                      matched_reflectivity(angle, layer), rtol=2e-3)

# Optical path difference from ray geometry.
test_angle = 0.008
inner = np.arccos(np.cos(test_angle) / (1 - D_FILM))
ray_path = (2 * (1 - D_FILM) * THICKNESS / np.sin(inner)
            - 2 * THICKNESS * np.cos(test_angle) / np.tan(inner))
formula_path = 2 * THICKNESS * np.sqrt(test_angle**2 - 2 * D_FILM)
assert np.isclose(ray_path, formula_path, rtol=1e-4)

# Worked data: computed minima, rounded to 0.0001 degree like instrument readings.
grid = angle_grid(D_FILM)
curve = reflectivity(grid, [layer])
true_minima = find_minima(grid, curve)
degrees = np.round(np.degrees(true_minima), 4)
readings = np.radians(degrees)
orders = np.arange(FIRST, LAST + 1) + 0.5
assert len(readings) == len(orders)
slope, intercept, rms = line_fit(readings, orders)
d_fit, p_fit = analyse(readings)
assert abs(d_fit - THICKNESS / NM) < 0.3
assert abs(p_fit - POROSITY) < 0.015

# At porosities 0.3 and 0.7 the slope still gives the thickness and the intercept
# the porosity; in very porous films the intercept gives too low a porosity.
scan = []
for porosity in (0.3, 0.7):
    sample = film(porosity)
    g = angle_grid(sample[0])
    scan.append((porosity,) + analyse(find_minima(g, reflectivity(g, [sample]))))
    assert abs(scan[-1][1] - THICKNESS / NM) < 0.5
    assert abs(scan[-1][2] - porosity) < 0.02

# A film denser than silicon has its minima at integer orders.
dense = (1.2e-5, B_SI, THICKNESS)
g = np.linspace(0.007, 0.012, 30001)
dense_minima = find_minima(g, reflectivity(g, [dense]))
dense_orders = np.sqrt((dense_minima**2 - 2 * dense[0]) / IDEAL_SLOPE)
assert len(dense_orders) >= 4
assert np.max(np.abs(dense_orders - np.round(dense_orders))) < 0.04

# Dips between the two critical angles carry the phase of total reflection.
g = np.linspace(1.001 * np.sqrt(2 * D_FILM), 0.98 * np.sqrt(2 * D_SI), 30001)
dips = find_minima(g, reflectivity(g, [layer]))[:2]
dip_orders = np.sqrt((dips**2 - 2 * D_FILM) / IDEAL_SLOPE)
edge = np.sqrt(2 * (D_SI - D_FILM) / IDEAL_SLOPE)
dip_theory = np.array([brentq(
    lambda x: x - m - 0.5 - np.arctan(np.sqrt(edge**2 - x**2) / x) / np.pi,
    m + 0.5, m + 1.0) for m in (0, 1)])
assert len(dips) == 2 and np.max(np.abs(dip_orders - dip_theory)) < 0.08

# For these nearly noise-free readings the correct label of the first minimum gives
# the straightest line. Reading noise of 0.001 degree, a very porous film or a dense
# skin can make a wrong label fit better, so straightness alone is no safe guide.
label_shifts = np.array([-1.0, -0.5, 0.0, 0.5, 1.0])
label_fits = [line_fit(readings, orders + c) for c in label_shifts]
assert label_shifts[np.argmin([f[2] for f in label_fits])] == 0.0

# Effects neglected by the straight line, each refitted in the same way.
effects = {}
effects["roughness 0.5 nm top, 0.3 nm bottom"] = analyse(find_minima(
    grid, reflectivity(grid, [layer], [0.5 * NM, 0.3 * NM])))
spread = np.radians(0.003) / (grid[1] - grid[0])
effects["beam spread 0.003 deg (std. dev.)"] = analyse(find_minima(
    grid, gaussian_filter1d(curve, spread, mode="nearest")))
second_line = reflectivity(grid, [layer], wavelength=1.5444e-8)
effects["K-alpha doublet 2:1, second 1.5444 A"] = analyse(find_minima(
    grid, (2 * curve + second_line) / 3))
effects["angle zero error +0.005 deg"] = analyse(true_minima + np.radians(0.005))
skin = [film(0.25, 5 * NM), film(POROSITY, 95 * NM)]
effects["5 nm skin of porosity 0.25"] = analyse(find_minima(
    grid, reflectivity(grid, skin)))
wide = angle_grid(D_FILM, first=4)
effects["fit extended down to m = 4"] = analyse(find_minima(
    wide, reflectivity(wide, [layer])), first=4)

given_slope = 5.93e-7
d_given = thickness_from(given_slope)
assert abs(d_given - 100) < 0.1
naive = WAVELENGTH / (2 * np.polyfit(orders, readings, 1)[0]) / NM
x2, y2 = orders**2, readings**2
sxx = np.sum((x2 - x2.mean())**2)
sxy = np.sum((x2 - x2.mean()) * (y2 - y2.mean()))

print(f"wavelength = {WAVELENGTH * 1e8:.4f} A; r_e = {R_E:.4e} cm")
print(f"given slope {given_slope:.2e} rad^2 -> d = {d_given:.2f} nm")
print(f"slope for exactly 100 nm = {IDEAL_SLOPE:.4e} rad^2")
print(f"d change for slope +0.005e-7 rad^2 = "
      f"{thickness_from(given_slope + 5e-10) - d_given:.3f} nm")
print(f"model film: d = {THICKNESS / NM:.0f} nm, porosity = {POROSITY:.2f}")
print(f"rough densities: skeleton {RHO_SKELETON}, Si {RHO_SI} g/cm^3")
print(f"rough mass attenuation: silica {MU_SILICA}, Si {MU_SI} cm^2/g")
for name, value in (("skeleton", D_SKEL), ("film", D_FILM), ("silicon", D_SI)):
    print(f"{name}: delta = {value:.3e}, theta_c^2 = {2 * value:.3e} rad^2, "
          f"theta_c = {np.degrees(np.sqrt(2 * value)):.4f} deg")
print(f"beta: film {layer[1]:.2e}, silicon {B_SI:.2e}")
print("order m+1/2 | order^2 | theta (deg) | theta^2 (1e-6 rad^2)")
for x, t, q in zip(orders, degrees, y2):
    print(f"{x:5.1f} | {x * x:7.2f} | {t:.4f} | {q * 1e6:.3f}")
print(f"mean order^2 = {x2.mean():.4f}; mean theta^2 = {y2.mean():.5e} rad^2")
print(f"Sxx = {sxx:.2f}; Sxy = {sxy:.5e} rad^2")
print(f"fit: slope = {slope:.4e} rad^2, intercept = {intercept:.3e} rad^2")
print(f"fit: rms residual = {rms:.1e} rad^2")
print(f"fit: d = {d_fit:.2f} nm = {d_fit * 10:.1f} A, porosity = {p_fit:.4f}")
print(f"two end points only: d = "
      f"{thickness_from((y2[-1] - y2[0]) / (x2[-1] - x2[0])):.2f} nm")
for c, f in zip(label_shifts, label_fits):
    print(f"labels shifted by {c:+.1f}: d = {thickness_from(f[0]):.2f} nm, "
          f"intercept = {f[1]:.2e} rad^2, rms = {f[2]:.1e} rad^2")
print(f"detector angle 2theta used as theta: d = "
      f"{thickness_from(line_fit(2 * readings, orders)[0]):.2f} nm")
print(f"refraction ignored (theta against order): d = {naive:.2f} nm")
for porosity, dd, pp in scan:
    print(f"film of porosity {porosity}: fit d = {dd:.2f} nm, porosity = {pp:.4f}")
print("dense film (delta 1.2e-5), orders of minima:",
      " ".join(f"{x:.3f}" for x in dense_orders))
for m in (0, 1):
    print(f"dip m={m} below Si critical angle: order {dip_orders[m]:.3f}, "
          f"phase formula {dip_theory[m]:.3f}")
for name, (dd, pp) in effects.items():
    print(f"{name}: d = {dd:.2f} nm, porosity = {pp:.4f}")
extra = 0.35                              # rough dispersion electrons per SiO2
print(f"dispersion (+{extra} of 30 electrons, rough) left out of skeleton: "
      f"porosity error = {-(1 - POROSITY) * extra / 30:.4f}")
print(f"skeleton density 5% higher: porosity = "
      f"{1 - intercept / (2 * 1.05 * D_SKEL):.4f}")
print("OK")
```

It prints:

```
wavelength = 1.5406 A; r_e = 2.8179e-13 cm
given slope 5.93e-07 rad^2 -> d = 100.03 nm
slope for exactly 100 nm = 5.9336e-07 rad^2
d change for slope +0.005e-7 rad^2 = -0.042 nm
model film: d = 100 nm, porosity = 0.50
rough densities: skeleton 2.2, Si 2.33 g/cm^3
rough mass attenuation: silica 35.0, Si 60.0 cm^2/g
skeleton: delta = 7.042e-06, theta_c^2 = 1.408e-05 rad^2, theta_c = 0.2150 deg
film: delta = 3.521e-06, theta_c^2 = 7.042e-06 rad^2, theta_c = 0.1520 deg
silicon: delta = 7.445e-06, theta_c^2 = 1.489e-05 rad^2, theta_c = 0.2211 deg
beta: film 4.72e-08, silicon 1.71e-07
order m+1/2 | order^2 | theta (deg) | theta^2 (1e-6 rad^2)
  6.5 |   42.25 | 0.3249 | 32.155
  7.5 |   56.25 | 0.3645 | 40.472
  8.5 |   72.25 | 0.4050 | 49.965
  9.5 |   90.25 | 0.4462 | 60.648
 10.5 |  110.25 | 0.4879 | 72.513
 11.5 |  132.25 | 0.5300 | 85.567
 12.5 |  156.25 | 0.5724 | 99.805
 13.5 |  182.25 | 0.6151 | 115.251
 14.5 |  210.25 | 0.6579 | 131.848
mean order^2 = 116.9167; mean theta^2 = 7.64694e-05 rad^2
Sxx = 26768.00; Sxy = 1.58846e-02 rad^2
fit: slope = 5.9342e-07 rad^2, intercept = 7.089e-06 rad^2
fit: rms residual = 5.4e-09 rad^2
fit: d = 100.00 nm = 1000.0 A, porosity = 0.4967
two end points only: d = 100.00 nm
labels shifted by -1.0: d = 95.18 nm, intercept = 1.30e-05 rad^2, rms = 3.6e-07 rad^2
labels shifted by -0.5: d = 97.61 nm, intercept = 1.00e-05 rad^2, rms = 1.7e-07 rad^2
labels shifted by +0.0: d = 100.00 nm, intercept = 7.09e-06 rad^2, rms = 5.4e-09 rad^2
labels shifted by +0.5: d = 102.32 nm, intercept = 4.12e-06 rad^2, rms = 1.6e-07 rad^2
labels shifted by +1.0: d = 104.60 nm, intercept = 1.13e-06 rad^2, rms = 3.0e-07 rad^2
detector angle 2theta used as theta: d = 50.00 nm
refraction ignored (theta against order): d = 105.82 nm
film of porosity 0.3: fit d = 99.97 nm, porosity = 0.2969
film of porosity 0.7: fit d = 100.02 nm, porosity = 0.6888
dense film (delta 1.2e-5), orders of minima: 7.005 8.004 9.004 10.003 11.003 12.003 13.003 14.002
dip m=0 below Si critical angle: order 0.909, phase formula 0.919
dip m=1 below Si critical angle: order 1.815, phase formula 1.832
roughness 0.5 nm top, 0.3 nm bottom: d = 99.99 nm, porosity = 0.4973
beam spread 0.003 deg (std. dev.): d = 100.00 nm, porosity = 0.4940
K-alpha doublet 2:1, second 1.5444 A: d = 99.91 nm, porosity = 0.4965
angle zero error +0.005 deg: d = 99.49 nm, porosity = 0.4407
5 nm skin of porosity 0.25: d = 99.34 nm, porosity = 0.5401
fit extended down to m = 4: d = 100.01 nm, porosity = 0.4953
dispersion (+0.35 of 30 electrons, rough) left out of skeleton: porosity error = -0.0058
skeleton density 5% higher: porosity = 0.5206
OK
```
